Ordering temperature of a diluted Ising magnet: notes in the margin

PROBLEM

In a model of FeₓZn₁₋ₓF₂, each cation site holds Fe with probability x, independently of the others, and otherwise nonmagnetic Zn. The sites are assumed to form a Bethe lattice (the deep interior of a tree) with z = 5 neighbours each. Neighbouring Fe spins s = ±1 have the energy +J s s′, with an assumed J = 2 meV, and no external field acts. Find the threshold x_c and the ordering temperature Tc at x = 0.30 and x = 0.26. Compare with mean-field theory.

SOLUTION

Note 1, on the sign of J. Reversing the definition of s on every second generation of the tree turns +J s s′ into −J s s′. The antiferromagnet therefore has the Tc of the ferromagnet, and its order is staggered. The redefined spins are used below.

Note 2, on the origin of tanh. Let an outer Fe spin s′ feel a field h (in units of kBT) from its own branches, and put K = J/kBT. Summing exp(Ks s′ + hs′) over s′ = ±1 leaves a factor proportional to exp(us), with

u = ½ ln[cosh(K + h)/cosh(K − h)] = artanh(t tanh h), t = tanh K.

For small h, u ≈ th.

Note 3, on z − 1 and x. One neighbour lies inward, so z − 1 branches feed a spin, and each starts with Fe with probability x. Averaged over occupation, small fields obey

⟨h⟩(next generation inward) = (z − 1) x t ⟨h⟩.

Note 4, on why linearising suffices. The slope

du/dh = t[1 − (tanh h)²]/[1 − (t tanh h)²]

never exceeds t, so u ≤ th for h ≥ 0. If (z − 1)xt < 1, the mean of any nonnegative boundary fields dies out on the way inward. If (z − 1)xt > 1, small fields grow on average, h = 0 is unstable and the interior orders. Hence

(z − 1) x tanh(J/kBTc) = 1.

Note 5, on the threshold. Since tanh K < 1 at T > 0, a nonzero Tc requires x > x_c = 1/(z − 1) = 0.25.

Note 6, on solving for Tc. With tanh(J/kBTc) = x_c/x, the identity exp(−K)/exp(K) = (1 − tanh K)/(1 + tanh K) gives

exp[−2(J/kBTc)] = (x − x_c)/(x + x_c),
Tc = 2(J/kB) / ln[(x + x_c)/(x − x_c)].

At x = 0.30:
kBTc = 4 meV / ln(0.55/0.05) = 1.67 meV, so Tc = 19.4 K.

At x = 0.26:
kBTc = 4 meV / ln(0.51/0.01) = 1.02 meV, so Tc = 11.8 K.

Note 7, on the crossover exponent. Define φ by exp[−2(J/kBTc)] ∝ (x − x_c)^φ as x → x_c from above. The right-hand side in Note 6 tends to (x − x_c)/(2x_c), so φ = 1. The constant ln(2x_c) drops out beside the diverging logarithm, leaving Tc → 2(J/kB) / ln[1/(x − x_c)].

Note 8, on mean-field theory. Replacing the neighbours by zx spins of mean value m gives m = tanh(zxJm/kBT). Unit slope at m = 0 sets Tc(MF) = zxJ/kB: 34.8 K at x = 0.30 and 30.2 K at x = 0.26. At x_c it still gives 29.0 K, where the Bethe-lattice Tc has vanished. Averaging the neighbours has erased the need for an unbroken path of Fe.